# Why Pairing Makes the Lb Band of Alternant Hydrocarbons Weak: a numerical check

```python
# Result under test: in the PPP model of a neutral alternant hydrocarbon the
# excitations i->j' and j->i' have equal gaps and equal dipoles; their minus
# combination has no transition charge on any site, so the Lb state is dark.
# Units: Rydberg atomic units (energy Ry, length a0, e^2 = 2).
# hop: hopping matrix, v: site-site repulsion, W: interaction in the direct
# electron-hole term, D: transition matrix element of position,
# f = energy*|D|^2/3: oscillator strength. x is the long axis of naphthalene.
import numpy as np
from scipy.constants import physical_constants
from pyscf import fci

RY_EV = physical_constants['Rydberg constant times hc in eV'][0]
bond, t, U = 2.65, -0.18, 0.80
h3 = np.sqrt(3.0)
xy = bond * np.array([(0, .5), (0, -.5)]
                     + [(a * h3 / 2, b) for a in (1, -1) for b in (1, -1)]
                     + [(a * h3, b / 2) for a in (1, -1) for b in (1, -1)])
n = len(xy)
no = n // 2
R = np.linalg.norm(xy[:, None] - xy[None], axis=2)
neighbour = (abs(R - bond) < 0.01).astype(float)
second = (abs(R - h3 * bond) < 0.01).astype(float)
v = U / np.sqrt(1 + (U * R / 2)**2)
hop0 = t * neighbour

# sublattice signs found by walking along the bonds
s = np.zeros(n)
s[0] = 1
todo = [0]
while todo:
    m = todo.pop()
    for k in np.flatnonzero(neighbour[m]):
        if s[k] == 0:
            s[k] = -s[m]
            todo.append(k)
assert np.all(neighbour * (s[:, None] * s[None] > 0) == 0)


def mirror(sign):
    return np.array([np.argmin(np.linalg.norm(xy - p * sign, axis=1))
                     for p in xy])


flip_x, flip_y = mirror(np.array([-1, 1])), mirror(np.array([1, -1]))


def hartree_fock(hop, site=None):
    """Restricted mean field; the start has random site energies (no pairing)."""
    site = np.zeros(n) if site is None else site
    rng = np.random.default_rng(3)
    _, C = np.linalg.eigh(hop + np.diag(0.05 * rng.standard_normal(n)))
    P = 2 * C[:, :no] @ C[:, :no].T
    for _ in range(5000):
        F = (hop + np.diag(site + v @ (np.diag(P) - 1))
             - 0.5 * v * (P - np.eye(n)))
        e, C = np.linalg.eigh(F)
        change = 2 * C[:, :no] @ C[:, :no].T - P
        if abs(change).max() < 1e-12:
            return e, C, P
        P = P + 0.5 * change
    raise AssertionError('mean field not converged')


def matrices(e, C, W):
    """Gap, exchange, direct and antiresonant direct matrices."""
    o, u = C[:, :no], C[:, no:]
    size = no * (n - no)
    gap = np.diag((e[None, no:] - e[:no, None]).ravel())
    rho = np.einsum('mi,ma->iam', o, u).reshape(size, n)
    Kx = rho @ v @ rho.T
    Kd = np.einsum('mi,mj,mn,na,nb->iajb', o, o, W, u, u, optimize=True)
    Ka = np.einsum('mi,mb,mn,nj,na->iajb', o, u, W, o, u, optimize=True)
    return gap, Kx, Kd.reshape(size, size), Ka.reshape(size, size), rho


def describe(w, Z, C):
    """Transition matrices between sites, site charges, D and f."""
    T = np.array([np.sqrt(2) * C[:, :no] @ z.reshape(no, -1) @ C[:, no:].T
                  for z in Z.T])
    charge = np.array([np.diag(x) for x in T])
    D = charge @ xy
    return dict(w=w, Z=Z, T=T, charge=charge, D=D, f=w * (D**2).sum(1) / 3)


def cis(e, C):
    gap, Kx, Kd, _, _ = matrices(e, C, v)
    return describe(*np.linalg.eigh(gap + 2 * Kx - Kd), C)


def parity(T, p):
    return np.sum(T * T[np.ix_(p, p)]) / (np.sum(T * T) + 1e-30)


def states(Ts, px, py):
    """Indices of states with given parities under x and y reflection."""
    return [k for k, T in enumerate(Ts)
            if parity(T, flip_x) * px > 0.99 and parity(T, flip_y) * py > 0.99]


def chargeless(r):
    return int(np.sum(abs(r['charge']).max(axis=1) < 1e-7))


# Mean field and pairing theorem
e, C, P = hartree_fock(hop0)
same = (s[:, None] == s[None]) & ~np.eye(n, dtype=bool)
assert abs(np.diag(P) - 1).max() < 1e-9 and abs(P[same]).max() < 1e-9
pair_error = abs(e + e[::-1]).max()
assert pair_error < 1e-9
for i in range(no):
    assert abs(abs(C[:, n - 1 - i] @ (s * C[:, i])) - 1) < 1e-9

# The two degenerate configurations, HOMO-1 -> LUMO and HOMO -> LUMO+1
i, j = no - 2, no - 1
gap, Kx, Kd, Ka, rho_all = matrices(e, C, v)
A = gap + 2 * Kx - Kd
first, other = i * no, j * no + 1
x1 = np.sqrt(2) * abs(rho_all[first] @ xy[:, 0])
x2 = np.sqrt(2) * abs(rho_all[other] @ xy[:, 0])
assert abs(gap[first, first] - gap[other, other]) < 1e-9
assert x1 > 0.1 and abs(x1 - x2) < 1e-8
q = C[:, i] * C[:, j]
rho = s * q
J = C[:, i]**2 @ v @ C[:, j]**2
rvr, qvq = rho @ v @ rho, q @ v @ q
pair_gap = -e[i] - e[j]
E_minus = pair_gap - J + qvq
E_plus = pair_gap - J + 4 * rvr - qvq
block = A[np.ix_([first, other], [first, other])]
assert np.allclose(np.linalg.eigvalsh(block), sorted([E_minus, E_plus]),
                   atol=1e-9)
assert 2 * rvr > qvq

# All single excitations
r = cis(e, C)
long_axis = states(r['T'], -1, 1)
Lb, La = long_axis[0], states(r['T'], 1, -1)[0]
Bb = max(long_axis, key=lambda k: r['f'][k])
assert abs(r['charge'][Lb]).max() < 1e-8
assert r['f'][La] > 0.01 and r['f'][Bb] > 0.1
pair_weight = r['Z'][first, Lb]**2 + r['Z'][other, Lb]**2
triplets = np.linalg.eigvalsh(gap - Kd)
triplet_difference = abs(triplets - r['w'][Lb]).min()
assert triplet_difference < 1e-9
n_dark = chargeless(r)
assert n_dark >= no * (no - 1) // 2

# Static random-phase screening and antiresonant terms
chi0 = -4 * rho_all.T @ (rho_all / np.diag(gap)[:, None])
W = np.linalg.solve(np.eye(n) - v @ chi0, v)
assert np.allclose(W, W.T, atol=1e-10)
_, _, Kd_W, Ka_W, _ = matrices(e, C, W)
A_W, B_W = gap + 2 * Kx - Kd_W, 2 * Kx - Ka_W
d, V = np.linalg.eigh(A_W - B_W)
assert d.min() > 0
root = V @ np.diag(np.sqrt(d)) @ V.T
w2, Y = np.linalg.eigh(root @ (A_W + B_W) @ root)
assert w2.min() > 0
w_full = np.sqrt(w2)
b = describe(w_full, root @ Y / np.sqrt(w_full), C)
Lb_b, La_b = states(b['T'], -1, 1)[0], states(b['T'], 1, -1)[0]
assert abs(b['charge'][Lb_b]).max() < 1e-7 and b['f'][La_b] > 0.01

# Many-electron Hamiltonian in the orbital basis
nelec = (no, no)
core = hop0 + np.diag(U / 2 - v.sum(axis=1))
h1 = C.T @ core @ C
eri = np.einsum('mp,mq,mn,nr,ns->pqrs', C, C, v, C, C, optimize=True)
H2 = fci.direct_spin1.absorb_h1e(h1, eri, n, nelec, 0.5)


def apply_H(c):
    return fci.direct_spin1.contract_2e(H2, c, n, nelec)


def site_transition(c0, c1):
    return C @ fci.direct_spin1.trans_rdm1(c0, c1, n, nelec) @ C.T


# CIS energy and charges of Lb and La from explicit determinants
dim = fci.cistring.num_strings(n, no)
ref = np.zeros((dim, dim))
ref[0, 0] = 1
E_ref = np.sum(ref * apply_H(ref))
for k in (Lb, La):
    up = np.zeros((dim, dim))
    for a in range(no):
        hole = fci.addons.des_a(ref, n, nelec, a)
        for c in range(no, n):
            up += (r['Z'][a * no + c - no, k]
                   * fci.addons.cre_a(hole, n, (no - 1, no), c))
    singlet = (up + up.T) / np.sqrt(2)
    assert abs(np.sum(singlet**2) - 1) < 1e-9
    assert abs(np.sum(singlet * apply_H(singlet)) - E_ref - r['w'][k]) < 1e-8
    explicit = np.diag(site_transition(ref, singlet))
    assert np.allclose(explicit, r['charge'][k], atol=1e-8)

# Full configuration interaction, even-spin sector
solver = fci.direct_spin0.FCI()
solver.conv_tol, solver.max_cycle, solver.max_space = 1e-12, 200, 30
E_ci, vec = solver.kernel(h1, eri, n, nelec, nroots=6)
T_ci = [site_transition(vec[0], c) for c in vec[1:]]
Lb_ci, La_ci = states(T_ci, -1, 1)[0], states(T_ci, 1, -1)[0]
for k in (0, Lb_ci + 1, La_ci + 1):
    assert np.linalg.norm(apply_H(vec[k]) - E_ci[k] * vec[k]) < 1e-4
    assert abs(fci.spin_op.spin_square0(vec[k], n, nelec)[0]) < 1e-4
q_Lb = abs(np.diag(T_ci[Lb_ci])).max()
q_La = abs(np.diag(T_ci[La_ci])).max()
assert q_Lb < 1e-4 and q_La > 0.05     # limited by eigenvector convergence
w_Lb_ci, w_La_ci = E_ci[Lb_ci + 1] - E_ci[0], E_ci[La_ci + 1] - E_ci[0]
f_La_ci = w_La_ci * np.sum((np.diag(T_ci[La_ci]) @ xy)**2) / 3

# Breaking the pairing with hopping inside a sublattice, symmetry kept
broken = {}
for t2 in (-0.005, -0.01, 0.01):
    e2, C2, _ = hartree_fock(hop0 + t2 * second)
    r2 = cis(e2, C2)
    k = states(r2['T'], -1, 1)[0]
    broken[t2] = (abs(r2['D'][k, 0]), r2['f'][k], r2['w'][k])
ratio = broken[-0.01][0] / broken[-0.005][0]
assert broken[-0.01][0] > 1e-4 and abs(ratio - 2) < 0.1
assert np.allclose(broken[-0.01], broken[0.01], atol=1e-7)

# Distorted neighbour hoppings keep the pairing, one shifted site breaks it
noise = np.random.default_rng(8).uniform(-0.1, 0.1, (n, n))
noise = (noise + noise.T) / 2
e3, C3, _ = hartree_fock(hop0 * (1 + noise))
n_distorted = chargeless(cis(e3, C3))
assert n_distorted >= no * (no - 1) // 2
shift = np.zeros(n)
shift[2] = -0.02
e4, C4, _ = hartree_fock(hop0, shift)
n_shifted = chargeless(cis(e4, C4))
assert n_shifted < no * (no - 1) // 2

print(f'bond length                         {bond:.2f} a0')
print(f'neighbour hopping t                 {t:.2f} Ry')
print(f'on-site repulsion U                 {U:.2f} Ry')
print(f'neighbour repulsion v               {v[neighbour > 0][0]:.4f} Ry')
print('occupied orbital energies (Ry)     ', np.round(e[:no], 4))
print('empty orbital energies (Ry)        ', np.round(e[no:], 4))
print(f'largest pairing error               {pair_error:.1e} Ry')
print('Two configurations: HOMO-1->LUMO and HOMO->LUMO+1')
print(f'common orbital gap                  {pair_gap:.4f} Ry')
print(f'|D_x| of first, second              {x1:.4f}, {x2:.4f} a0')
print(f'J                                   {J:.4f} Ry')
print(f'rho v rho                           {rvr:.4f} Ry')
print(f'q v q                               {qvq:.4f} Ry')
print(f'E_minus, two configurations         {E_minus:.4f} Ry')
print(f'E_plus, two configurations          {E_plus:.4f} Ry')
print('All single excitations (CIS)')
for name, k in (('Lb', Lb), ('La', La), ('Bb', Bb)):
    print(f'{name} energy                           {r["w"][k]:.4f} Ry'
          f' = {r["w"][k] * RY_EV:.2f} eV')
    print(f'{name} oscillator strength              {r["f"][k]:.3g}')
print(f'weight of the pair in Lb            {pair_weight:.4f}')
print(f'Lb singlet-triplet difference       {triplet_difference:.1e} Ry')
print(f'chargeless singlets, all singlets   {n_dark}, {len(r["w"])}')
print('Screened W with antiresonant terms')
print(f'Lb energy                           {b["w"][Lb_b]:.4f} Ry')
print(f'Lb oscillator strength              {b["f"][Lb_b]:.1e}')
print(f'La energy                           {b["w"][La_b]:.4f} Ry')
print(f'La oscillator strength              {b["f"][La_b]:.4f}')
print('Full configuration interaction')
print(f'determinants                        {dim**2}')
print(f'Lb energy                           {w_Lb_ci:.4f} Ry'
      f' = {w_Lb_ci * RY_EV:.2f} eV')
print(f'La energy                           {w_La_ci:.4f} Ry'
      f' = {w_La_ci * RY_EV:.2f} eV')
print(f'largest site charge, Lb             {q_Lb:.1e}')
print(f'largest site charge, La             {q_La:.4f}')
print(f'La oscillator strength              {f_La_ci:.4f}')
print('Pairing broken by hopping t2 inside a sublattice (CIS)')
for t2 in (-0.005, -0.01):
    print(f't2 = {t2:.3f} Ry: Lb |D_x|, f        {broken[t2][0]:.5f} a0,'
          f' {broken[t2][1]:.3e}')
print(f'ratio of the two |D_x|              {ratio:.4f}')
print(f'chargeless, hoppings varied <= 10%  {n_distorted}')
print(f'site-energy shift on one carbon     {shift[2]:.2f} Ry')
print(f'chargeless, one site shifted        {n_shifted}')
print('no test failed')
```

Output:

```
bond length                         2.65 a0
neighbour hopping t                 -0.18 Ry
on-site repulsion U                 0.80 Ry
neighbour repulsion v               0.5490 Ry
occupied orbital energies (Ry)      [-0.7271 -0.5779 -0.4953 -0.4038 -0.3254]
empty orbital energies (Ry)         [0.3254 0.4038 0.4953 0.5779 0.7271]
largest pairing error               1.6e-15 Ry
Two configurations: HOMO-1->LUMO and HOMO->LUMO+1
common orbital gap                  0.7292 Ry
|D_x| of first, second              2.6833, 2.6833 a0
J                                   0.4032 Ry
rho v rho                           0.0401 Ry
q v q                               0.0108 Ry
E_minus, two configurations         0.3368 Ry
E_plus, two configurations          0.4755 Ry
All single excitations (CIS)
Lb energy                           0.3188 Ry = 4.34 eV
Lb oscillator strength              3.59e-32
La energy                           0.3056 Ry = 4.16 eV
La oscillator strength              0.13
Bb energy                           0.4714 Ry = 6.41 eV
Bb oscillator strength              2.36
weight of the pair in Lb            0.9569
Lb singlet-triplet difference       5.6e-17 Ry
chargeless singlets, all singlets   10, 25
Screened W with antiresonant terms
Lb energy                           0.3225 Ry
Lb oscillator strength              2.8e-30
La energy                           0.3166 Ry
La oscillator strength              0.1316
Full configuration interaction
determinants                        63504
Lb energy                           0.2755 Ry = 3.75 eV
La energy                           0.3254 Ry = 4.43 eV
largest site charge, Lb             3.2e-13
largest site charge, La             0.2270
La oscillator strength              0.1254
Pairing broken by hopping t2 inside a sublattice (CIS)
t2 = -0.005 Ry: Lb |D_x|, f        0.03018 a0, 9.681e-05
t2 = -0.010 Ry: Lb |D_x|, f        0.06030 a0, 3.863e-04
ratio of the two |D_x|              1.9979
chargeless, hoppings varied <= 10%  10
site-energy shift on one carbon     -0.02 Ry
chargeless, one site shifted        0
no test failed
```
